# Averaging Rules for the Masses of a Short-Period Superlattice: a program that tests the result

```python
"""
Result under test: a short-period superlattice with the Hamiltonian
    H = -(1/2) d/dz (1/m) d/dz + V + k^2/(2m)        (hbar = m0 = 1)
has the lowest miniband  E = <V> + q^2/(2<m>) + (k^2/2)<1/m>  up to O(d^2).
z: growth direction, m(z): layer mass, V(z): band edge, d: period,
q: Bloch wavenumber along z, k: in-plane wavenumber, <.>: thickness average.
For two layers A, B of widths a, b the O(d^2) correction is tested as well.
All internal quantities are in Hartree atomic units; output is in nm, eV, m0.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh, eigh_tridiagonal
from scipy.optimize import brentq

EV = 1.0 / const.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / const.physical_constants["Bohr radius"][0]
MEV = 1e-3 * EV


def make_cell(widths_nm, masses, edges_ev, gaps_ev=(np.inf, np.inf), scale=1.0):
    """Layers as (width, band-edge mass, band edge, nonparabolicity gap)."""
    return [(scale * w * NM, m, v * EV, g * EV)
            for w, m, v, g in zip(widths_nm, masses, edges_ev, gaps_ev)]


def averages(cell):
    """Period, mean mass, mean inverse mass, mean potential."""
    w, m, v, _ = np.array(cell).T
    d = w.sum()
    return d, (w @ m) / d, (w @ (1 / m)) / d, (w @ v) / d


def homogenized(q, k, cell):
    _, mean_m, mean_inv, mean_v = averages(cell)
    return mean_v + q**2 / (2 * mean_m) + k**2 * mean_inv / 2


def second_order(q, k, cell):
    (a, ma, va, _), (b, mb, vb, _) = cell
    d, mean_m, _, _ = averages(cell)
    step_w = vb - va + k**2 / 2 * (1 / mb - 1 / ma)
    bracket = 2 * mean_m * step_w + (mb - ma) * q**2 / mean_m
    return homogenized(q, k, cell) - (a * b * bracket / d)**2 / (24 * mean_m)


def second_order_inverse_masses(cell):
    (a, ma, va, _), (b, mb, vb, _) = cell
    d, mean_m, mean_inv, _ = averages(cell)
    c = (a * b / d)**2 / 3 * (vb - va)
    return (1 - c * (mb - ma)) / mean_m, mean_inv - c * mean_m * (1 / mb - 1 / ma)


def half_trace(energy, k, cell):
    """Half the trace of the one-period transfer matrix for (psi, psi'/m)."""
    total = np.eye(2)
    for width, mass, edge, gap in cell:
        m = mass * (1 + (energy - edge) / gap)
        u = 2 * (energy - edge) - k**2 / m
        total = expm(width * np.array([[0.0, m], [-u, 0.0]])) @ total
    return np.trace(total) / 2


def band_energy(q, k, cell):
    """Lowest miniband: first root above the lowest band edge."""
    d = averages(cell)[0]
    func = lambda e: half_trace(e, k, cell) - np.cos(q * d)
    low = min(layer[2] for layer in cell)
    assert func(low) > 0
    for _ in range(400):
        high = low + 10 * MEV
        if func(high) < 0:
            return brentq(func, low, high, xtol=1e-16, rtol=1e-14)
        low = high
    raise RuntimeError("no miniband found")


def inverse_masses(cell):
    """Curvatures of the miniband at its bottom, along z and in the plane."""
    s = 0.05 / averages(cell)[0]
    bottom = band_energy(0, 0, cell)
    result = []
    for direction in ((1, 0), (0, 1)):
        curv = [2 * (band_energy(direction[0] * t, direction[1] * t, cell) - bottom)
                / t**2 for t in (s, s / 2)]
        result.append((4 * curv[1] - curv[0]) / 3)
    return np.array(result)


def bloch_states(link_mass, link_edge, period, q, k=0.0):
    """Two lowest states of the finite-difference Bloch Hamiltonian.
    Masses live on links between nodes; interfaces fall on nodes."""
    n = len(link_mass)
    h = period / n
    hop = 1 / (2 * link_mass * h**2)
    pot = link_edge + k**2 / (2 * link_mass)
    ham = np.diag(hop + np.roll(hop, 1) + (pot + np.roll(pot, 1)) / 2).astype(complex)
    i = np.arange(n - 1)
    ham[i, i + 1] -= hop[:-1]
    ham[i + 1, i] -= hop[:-1]
    ham[n - 1, 0] -= hop[-1] * np.exp(1j * q * period)
    ham[0, n - 1] -= hop[-1] * np.exp(-1j * q * period)
    return eigh(ham, subset_by_index=[0, 1])


def links(cell, n):
    """Link masses and edges for a two-layer cell on n equal links."""
    n_a = round(n * cell[0][0] / averages(cell)[0])
    in_a = np.arange(n) < n_a
    return (np.where(in_a, cell[0][1], cell[1][1]),
            np.where(in_a, cell[0][2], cell[1][2]))


def barrier_probability(cell, n=300):
    mass, edge = links(cell, n)
    density = np.abs(bloch_states(mass, edge, averages(cell)[0], 0.0)[1][:, 0])**2
    on_links = (density + np.roll(density, -1)) / 2
    return on_links[edge == cell[1][2]].sum() / density.sum()


def barrier_probability_formula(cell):
    (a, _, va, _), (b, _, vb, _) = cell
    d, mean_m, _, _ = averages(cell)
    return b / d - mean_m * (vb - va) * (a * b / d)**2 / 3


def trap_spacing(cell, spring):
    """First level spacing of the layered system in the field spring*z^2/2."""
    h, half = 0.05 * NM, 1200
    nodes = h * np.arange(-half, half + 1)
    mids = (nodes[1:] + nodes[:-1]) / 2
    d = averages(cell)[0]
    in_a = np.abs((mids + d / 2) % d - d / 2) < cell[0][0] / 2
    hop = 1 / (2 * np.where(in_a, cell[0][1], cell[1][1]) * h**2)
    edge = np.where(in_a, cell[0][2], cell[1][2])
    diag = hop[1:] + hop[:-1] + (edge[1:] + edge[:-1]) / 2 + spring * nodes[1:-1]**2 / 2
    e = eigh_tridiagonal(diag, -hop[1:-1], eigvals_only=True,
                         select="i", select_range=(0, 1))
    return e[1] - e[0]


# ---- arbitrary profiles: upper bound and quadratic convergence ----
rng = np.random.default_rng(7)
smallest_margin = np.inf
for _ in range(40):
    mass = rng.uniform(0.05, 0.5, 60)
    edge = rng.uniform(0.0, 0.6, 60) * EV
    period = rng.uniform(2, 20) * NM
    q, k = rng.uniform(0, np.pi) / period, rng.uniform(0, 0.5) / NM
    bound = edge.mean() + q**2 / (2 * mass.mean()) + k**2 * (1 / mass).mean() / 2
    smallest_margin = min(smallest_margin,
                          bound - bloch_states(mass, edge, period, q, k)[0][0])
assert smallest_margin > 0

x = (np.arange(120) + 0.5) / 120
smooth_mass = 0.1 * (1 + 0.5 * np.cos(2 * np.pi * x))
smooth_edge = 0.1 * EV * (1 + np.sin(2 * np.pi * x) + 0.5 * np.cos(4 * np.pi * x))
q_test, k_test = 0.4 / NM, 0.3 / NM
smooth_hom = (smooth_edge.mean() + q_test**2 / (2 * smooth_mass.mean())
              + k_test**2 * (1 / smooth_mass).mean() / 2)
smooth_err = [smooth_hom - bloch_states(smooth_mass, smooth_edge, p * NM,
                                        q_test, k_test)[0][0] for p in (1.0, 0.5)]
smooth_ratio = smooth_err[0] / smooth_err[1]
assert abs(smooth_ratio - 4) < 0.2

# ---- high-contrast two-layer model: orders of the error, both masses ----
contrast = lambda d_nm: make_cell((0.6, 0.4), (0.05, 0.20), (0.0, 0.2), scale=d_nm)
err_hom, err_second = [], []
for d_nm in (1.0, 0.5):
    cell = contrast(d_nm)
    full = band_energy(q_test, k_test, cell)
    err_hom.append(full - homogenized(q_test, k_test, cell))
    err_second.append(full - second_order(q_test, k_test, cell))
ratio_hom = err_hom[0] / err_hom[1]
ratio_second = err_second[0] / err_second[1]
assert abs(ratio_hom - 4) < 0.2
assert abs(ratio_second - 16) < 1.6
contrast_rows = [(d_nm, 1 / inverse_masses(contrast(d_nm))) for d_nm in (4, 2, 1, 0.5)]
_, c_mean, c_inv, _ = averages(contrast(1.0))
limit_inv = np.array([1 / c_mean, c_inv])
shift_full = inverse_masses(contrast(0.5)) - limit_inv
shift_formula = np.array(second_order_inverse_masses(contrast(0.5))) - limit_inv
assert np.all(np.abs(shift_full / shift_formula - 1) < 0.06)

# ---- worked example: rough GaAs/AlGaAs parameters ----
widths, masses, edges, gaps = (2.0, 1.0), (0.067, 0.092), (0.0, 0.25), (1.4, 1.8)
cell = make_cell(widths, masses, edges)
d, mean_m, mean_inv, mean_v = averages(cell)
bottom = band_energy(0, 0, cell)
bottom_second = second_order(0, 0, cell)
assert abs(bottom - bottom_second) < 0.15 * abs(bottom_second - mean_v)
mz, mp = 1 / inverse_masses(cell)
mz2, mp2 = 1 / np.array(second_order_inverse_masses(cell))
assert abs(mz - mz2) < abs(mz - mean_m) and abs(mp - mp2) < abs(mp - 1 / mean_inv)

mesh_bottom = [bloch_states(*links(cell, n), d, 0.0)[0][0] for n in (150, 300)]
assert abs(mesh_bottom[1] - bottom) < 0.01 * MEV
q_mid = 0.5 * np.pi / d
assert abs(bloch_states(*links(cell, 300), d, q_mid, k_test)[0][0]
           - band_energy(q_mid, k_test, cell)) < 0.05 * MEV

prob, prob_formula = barrier_probability(cell), barrier_probability_formula(cell)
small = make_cell(widths, masses, edges, scale=0.25)
share = small[1][0] / averages(small)[0]
assert abs((barrier_probability(small) - share)
           / (barrier_probability_formula(small) - share) - 1) < 0.03

# slow parabolic field
omega = 20 * MEV
spring = mean_m * omega**2
spacing = trap_spacing(cell, spring)
spacing_half = trap_spacing(make_cell(widths, masses, edges, scale=0.5), spring)
assert abs(spacing / np.sqrt(spring / mz) - 1) < 0.003
assert abs(spacing - omega) > 3.5 * abs(spacing_half - omega)

# longer periods
period_rows = []
for scale in (1, 2, 4):
    c = make_cell(widths, masses, edges, scale=scale)
    period_rows.append((averages(c)[0] / NM, second_order(0, 0, c) / MEV,
                        band_energy(0, 0, c) / MEV))

# nonparabolic layers: masses depend on energy
np_cell = make_cell(widths, masses, edges, gaps)
np_bottom = band_energy(0, 0, np_cell)
np_mz, np_mp = 1 / inverse_masses(np_cell)
np_layer = np.array([m * (1 + (mean_v - v) / g) for _, m, v, g in np_cell])
fractions = np.array(widths) / sum(widths)
np_limit = np.array([1 / (fractions @ np_layer), fractions @ (1 / np_layer)])
np_short = inverse_masses(make_cell(widths, masses, edges, gaps, scale=0.125))
assert np.all(np.abs(np_short / np_limit - 1) < 0.002)

# one extra monolayer in every well
monolayer = 0.28
thick = make_cell((widths[0] + monolayer, widths[1]), masses, edges)
monolayer_shift = band_energy(0, 0, thick) - bottom

# occupation, minigap and field
thermal = const.k * 300 / const.e * EV
density_cm3 = 1e18
density = density_cm3 * 1e-21 / NM**3
dos_mass = (mean_m / mean_inv**2)**(1 / 3)
fermi = (3 * np.pi**2 * density)**(2 / 3) / (2 * dos_mass)
kinetic_full = [band_energy(np.sqrt(2 * mean_m * e), 0, cell) - bottom
                for e in (thermal, fermi)]
edge_levels = bloch_states(*links(cell, 300), d, np.pi / d)[0]
width = edge_levels[0] - bottom
field = (width / EV) / (d / NM) * 10

print(f"Random profiles: least bound margin = {smallest_margin/MEV:.3f} meV")
print(f"Smooth profile: error ratio, 1.0 to 0.5 nm = {smooth_ratio:.3f}")
print("Contrast model: 60% m=0.05, 40% m=0.20 m0, offset 0.2 eV")
print(f"  test point q = {q_test*NM:.1f}, k = {k_test*NM:.1f} 1/nm")
print(f"  error ratio 1.0 to 0.5 nm, averages = {ratio_hom:.3f}")
print(f"  error ratio 1.0 to 0.5 nm, 2nd order = {ratio_second:.2f}")
print(f"  mean mass = {c_mean:.4f}, 1/mean inverse = {1/c_inv:.4f} m0")
for d_nm, (z_mass, p_mass) in contrast_rows:
    print(f"  d = {d_nm:.1f} nm: growth {z_mass:.4f}, in-plane {p_mass:.4f} m0")
print("Example inputs (rough GaAs/AlGaAs)")
print(f"  widths {widths[0]:.1f}, {widths[1]:.1f} nm; period {d/NM:.1f} nm")
print(f"  masses {masses[0]:.3f}, {masses[1]:.3f} m0; offset {edges[1]:.2f} eV")
print(f"Bottom, average potential = {mean_v/MEV:.2f} meV")
print(f"Bottom, second order = {bottom_second/MEV:.2f} meV")
print(f"Bottom, full layer model = {bottom/MEV:.2f} meV")
print(f"Mesh 150 to 300 shift = {(mesh_bottom[1]-mesh_bottom[0])/MEV:.5f} meV")
print(f"Mesh 300 minus transfer = {(mesh_bottom[1]-bottom)/MEV:.5f} meV")
print(f"Growth mass: mean {mean_m:.5f}, 2nd {mz2:.5f}, full {mz:.5f} m0")
print(f"Mean inverse mass = {mean_inv:.3f} 1/m0")
print(f"In-plane mass: mean {1/mean_inv:.5f}, 2nd {mp2:.5f}, full {mp:.5f} m0")
print(f"Barrier thickness share = {cell[1][0]/d:.4f}")
print(f"Barrier probability: 2nd {prob_formula:.4f}, full {prob:.4f}")
print(f"Trap spacing, homogenized = {omega/MEV:.3f} meV")
print(f"Trap spacing, layers d=3.0 nm = {spacing/MEV:.3f} meV")
print(f"Trap spacing, layers d=1.5 nm = {spacing_half/MEV:.3f} meV")
for p, e2, ef in period_rows:
    print(f"Period {p:.0f} nm bottom: 2nd {e2:.2f}, full {ef:.2f} meV")
print(f"Nonparabolicity gaps = {gaps[0]:.1f}, {gaps[1]:.1f} eV (rough)")
print(f"  layer masses at <V> = {np_layer[0]:.4f}, {np_layer[1]:.4f} m0")
print(f"  short-period masses: growth {1/np_limit[0]:.5f}, "
      f"in-plane {1/np_limit[1]:.5f} m0")
print(f"  full bottom shift = {(np_bottom-bottom)/MEV:.2f} meV")
print(f"  full masses: growth {np_mz:.5f}, in-plane {np_mp:.5f} m0")
print(f"Extra {monolayer:.2f} nm in well: shift = {monolayer_shift/MEV:.2f} meV")
print(f"kT at 300 K = {thermal/MEV:.2f} meV; full band {kinetic_full[0]/MEV:.2f} meV")
print(f"Fermi energy at {density_cm3:.0e} cm^-3, 0 K = {fermi/MEV:.2f} meV")
print(f"  full band at the same q = {kinetic_full[1]/MEV:.2f} meV")
print(f"Miniband width = {width/EV:.4f} eV")
print(f"First minigap at q = pi/d = {(edge_levels[1]-edge_levels[0])/EV:.4f} eV")
print(f"Field with drop per period = width: {field:.2f} MV/cm")
print("all tests passed")
```

Output:

```
Random profiles: least bound margin = 1.228 meV
Smooth profile: error ratio, 1.0 to 0.5 nm = 4.052
Contrast model: 60% m=0.05, 40% m=0.20 m0, offset 0.2 eV
  test point q = 0.4, k = 0.3 1/nm
  error ratio 1.0 to 0.5 nm, averages = 4.033
  error ratio 1.0 to 0.5 nm, 2nd order = 16.05
  mean mass = 0.1100, 1/mean inverse = 0.0714 m0
  d = 4.0 nm: growth 0.1282, in-plane 0.0657 m0
  d = 2.0 nm: growth 0.1136, in-plane 0.0698 m0
  d = 1.0 nm: growth 0.1109, in-plane 0.0710 m0
  d = 0.5 nm: growth 0.1102, in-plane 0.0713 m0
Example inputs (rough GaAs/AlGaAs)
  widths 2.0, 1.0 nm; period 3.0 nm
  masses 0.067, 0.092 m0; offset 0.25 eV
Bottom, average potential = 83.33 meV
Bottom, second order = 78.76 meV
Bottom, full layer model = 78.87 meV
Mesh 150 to 300 shift = -0.00074 meV
Mesh 300 minus transfer = 0.00025 meV
Growth mass: mean 0.07533, 2nd 0.07626, full 0.07682 m0
Mean inverse mass = 13.573 1/m0
In-plane mass: mean 0.07367, 2nd 0.07288, full 0.07291 m0
Barrier thickness share = 0.3333
Barrier probability: 2nd 0.2967, full 0.2981
Trap spacing, homogenized = 20.000 meV
Trap spacing, layers d=3.0 nm = 19.792 meV
Trap spacing, layers d=1.5 nm = 19.964 meV
Period 3 nm bottom: 2nd 78.76, full 78.87 meV
Period 6 nm bottom: 2nd 65.03, full 67.04 meV
Period 12 nm bottom: 2nd 10.10, full 39.43 meV
Nonparabolicity gaps = 1.4, 1.8 eV (rough)
  layer masses at <V> = 0.0710, 0.0835 m0
  short-period masses: growth 0.07515, in-plane 0.07472 m0
  full bottom shift = 0.02 meV
  full masses: growth 0.07617, in-plane 0.07430 m0
Extra 0.28 nm in well: shift = -7.42 meV
kT at 300 K = 25.85 meV; full band 25.32 meV
Fermi energy at 1e+18 cm^-3, 0 K = 49.13 meV
  full band at the same q = 48.07 meV
Miniband width = 0.4461 eV
First minigap at q = pi/d = 0.2394 eV
Field with drop per period = width: 1.49 MV/cm
all tests passed
```
